# Zipped height of elastic islands from finite elements and cohesive tractions: a numerical check

```python
"""Equilibrium zipped height between periodic elastic islands (plane strain).

Result under test: neighbouring islands zip up to the height z0 at which the
energy release rate G(z) = d(elastic energy per gap)/dz equals the work of
adhesion W; a cohesive law of finite range gives the same release rate W.
Symbols: R half period, rho flank curvature radius, c(y) = y^2/(2 rho) half gap
before zipping, u displacement, g gap, d cohesive range, F flank compliance.
Units: nm, GPa, J/m^2 = GPa nm.  Energies per ridge length: GPa nm^2 = nJ/m.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import (cho_factor, cho_solve, cholesky, eigvalsh,
                          solve_triangular, LinAlgError)
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

H_COARSE = 0.4      # coarsest spacing near the flank, nm
Y_ZONE = 16.0       # height up to which the flank may zip, nm


def isotropic(E, nu):
    lam = E * nu / ((1 + nu) * (1 - 2 * nu))
    mu = E / (2 * (1 + nu))
    return np.array([[lam + 2 * mu, lam, 0], [lam, lam + 2 * mu, 0], [0, 0, mu]])


def graded(first, length, ratio=1.3):
    sizes = [first]
    while sum(sizes) < length:
        sizes.append(sizes[-1] * ratio)
    sizes = np.array(sizes) * length / sum(sizes)
    return np.concatenate([[0.0], np.cumsum(sizes)])


def subdivide(coords, m):
    n = len(coords) - 1
    return np.interp(np.arange(n * m + 1) / m, np.arange(n + 1), coords)


class Island:
    """Half an island in bilinear elements, condensed to its flank."""

    def __init__(self, R, rho, height, stiff, m, base="bonded", stiff_sub=None):
        self.R, self.rho = R, rho
        n_zone = int(round(Y_ZONE / H_COARSE))
        yc = np.concatenate([np.linspace(0, Y_ZONE, n_zone + 1),
                             Y_ZONE + graded(H_COARSE, height - Y_ZONE)[1:]])
        if stiff_sub is not None:
            yc = np.concatenate([-graded(H_COARSE, 100.0)[::-1][:-1], yc])
        y = subdivide(yc, m)
        dist = subdivide(graded(H_COARSE, R), m)
        ny, nx = len(y), len(dist)
        width = R - np.maximum(y, 0)**2 / (2 * rho)
        X = width[:, None] * (1 - dist[None, :] / R)
        Y = np.repeat(y[:, None], nx, axis=1)
        self.xy = np.stack([X.ravel(), Y.ravel()], axis=1)
        self.dist = np.tile(dist, ny)
        idx = np.arange(ny * nx).reshape(ny, nx)
        self.elem = np.stack([idx[:-1, 1:], idx[:-1, :-1],
                              idx[1:, :-1], idx[1:, 1:]], axis=-1).reshape(-1, 4)
        ne = len(self.elem)
        self.C = np.repeat(stiff[None], ne, axis=0)
        if stiff_sub is not None:
            self.C[self.xy[self.elem, 1].mean(axis=1) < 0] = stiff_sub
        pts = self.xy[self.elem]
        self.gauss = []
        Ke = np.zeros((ne, 8, 8))
        for a in (-1, 1):
            for b in (-1, 1):
                s, t = a / np.sqrt(3), b / np.sqrt(3)
                dN = 0.25 * np.array([[-(1 - t), 1 - t, 1 + t, -(1 + t)],
                                      [-(1 - s), -(1 + s), 1 + s, 1 - s]])
                J = np.einsum("an,enb->eab", dN, pts)
                det = np.linalg.det(J)
                assert det.min() > 0
                gr = np.linalg.inv(J) @ dN
                B = np.zeros((ne, 3, 8))
                B[:, 0, 0::2] = gr[:, 0]
                B[:, 1, 1::2] = gr[:, 1]
                B[:, 2, 0::2] = gr[:, 1]
                B[:, 2, 1::2] = gr[:, 0]
                Ke += det[:, None, None] * (B.transpose(0, 2, 1) @ (self.C @ B))
                self.gauss.append((det, gr))
        dofs = np.stack([2 * self.elem, 2 * self.elem + 1], axis=-1).reshape(ne, 8)
        ndof = 2 * ny * nx
        K = coo_matrix((Ke.ravel(), (np.repeat(dofs, 8, axis=1).ravel(),
                                     np.tile(dofs, (1, 8)).ravel())),
                       shape=(ndof, ndof)).tocsr()
        fixed = np.zeros(ndof, bool)
        fixed[2 * idx[:, -1]] = True              # mirror plane through the island
        fixed[2 * idx[0] + 1] = True
        if base == "bonded":
            fixed[2 * idx[0]] = True
        if stiff_sub is not None:                 # mirror plane in the substrate
            fixed[2 * idx[y < 1e-9, 0]] = True
        rows = np.where((y > -1e-9) & (y < Y_ZONE + 1e-9))[0]
        rows = rows[~fixed[2 * idx[rows, 0]]]
        flank = 2 * idx[rows, 0]
        self.y = y[rows]
        self.c = self.y**2 / (2 * rho)
        free = np.where(~fixed)[0]
        position = np.full(ndof, -1)
        position[free] = np.arange(len(free))
        rhs = np.zeros((len(free), len(flank)))
        rhs[position[flank], np.arange(len(flank))] = 1.0
        lu = splu(K[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options={"SymmetricMode": True})
        self.response = np.zeros((ndof, len(flank)))
        self.response[free] = lu.solve(rhs)
        F = self.response[flank]
        self.F = 0.5 * (F + F.T)

    def release_curve(self):
        """Heights, G between nodes, and elastic energy per gap at nodes."""
        v = solve_triangular(cholesky(self.F, lower=True), self.c, lower=True)
        mid = 0.5 * (self.y[1:] + self.y[:-1])
        return mid, v[1:]**2 / np.diff(self.y), np.cumsum(v**2)

    def sharp_height(self, W):
        mid, G, _ = self.release_curve()
        assert np.all(np.diff(G[mid > 1.0]) > 0)       # zipping is stable
        return np.exp(np.interp(np.log(W), np.log(G), np.log(mid)))

    def contact_forces(self, k):
        """Flank forces when the lowest k flank nodes are closed."""
        t = np.zeros(len(self.y))
        t[:k] = cho_solve(cho_factor(self.F[:k, :k]), self.c[:k])
        return t

    def fields(self, forces):
        """Per Gauss point: area weight, shape gradients, grad u, stress."""
        ue = (self.response @ forces).reshape(-1, 2)[self.elem]
        for det, gr in self.gauss:
            gu = np.einsum("eni,ejn->eij", ue, gr)
            eps = np.stack([gu[:, 0, 0], gu[:, 1, 1], gu[:, 0, 1] + gu[:, 1, 0]], 1)
            sv = np.einsum("eij,ej->ei", self.C, eps)
            sig = np.stack([sv[:, [0, 2]], sv[:, [2, 1]]], axis=1)
            yield det, gr, gu, sig, 0.5 * np.sum(eps * sv, axis=1)

    def tip_integral(self, forces, shape_term=True):
        """Release rate per gap from the domain integral around the tip."""
        yn = self.xy[:, 1]
        q = window(yn) * np.interp(self.dist, [0, 2, 10], [1, 1, 0])
        slope = yn / self.rho
        ve = np.stack([-slope * q, q], axis=1)[self.elem]
        ee = np.stack([slope * q, 0 * q], axis=1)[self.elem]
        total = 0.0
        for det, gr, gu, sig, w in self.fields(forces):
            gv = np.einsum("eni,ejn->eij", ve, gr)
            ge = np.einsum("eni,ejn->eij", ee, gr)
            dens = w * np.trace(gv, axis1=1, axis2=2) - np.sum(sig * (gu @ gv), (1, 2))
            if shape_term:
                dens = dens + np.sum(sig * ge, (1, 2))
            total += np.sum(det * dens)
        return 2 * total


def window(y):
    return np.interp(y, [0, 3, 12, Y_ZONE], [0, 1, 1, 0])


def cohesive(g, W, d):
    """Potential, traction and traction slope of the exponential law."""
    s = np.maximum(g / d, -40.0)
    e = np.exp(-s)
    return -W * (1 + s) * e, W / d * s * e, W / d**2 * (1 - s) * e


def solve_cohesive(isl, W, d, start):
    """Local energy minimum from an open or an over-zipped start."""
    n = len(isl.y)
    S = np.linalg.inv(isl.F)
    S = 0.5 * (S + S.T)
    yy = np.concatenate([[0.0], isl.y])
    ell = np.append((yy[2:] - yy[:-2]) / 2, (yy[-1] - yy[-2]) / 2)
    if start == "open":
        u = np.zeros(n)
    else:
        u = isl.F @ isl.contact_forces(int(np.sum(isl.y < 12.0)))

    def energy(disp):
        return 0.5 * disp @ S @ disp + 0.5 * ell @ cohesive(2 * (isl.c - disp), W, d)[0]

    shift, converged = 1.0, False
    for _ in range(3000):
        phi, T, dT = cohesive(2 * (isl.c - u), W, d)
        grad = S @ u - ell * T
        hess = S + np.diag(2 * ell * dT)
        if np.max(np.abs(grad)) < 1e-8:
            converged = True
            break
        e0 = energy(u)
        while True:
            try:
                trial = u - cho_solve(cho_factor(hess + shift * np.eye(n)), grad)
                if energy(trial) <= e0 + 1e-11:
                    break
            except LinAlgError:
                pass
            shift = max(4 * shift, 1e-3)
            assert shift < 1e12
        u = trial
        shift = 0.25 * shift if shift > 1e-5 else 0.0
    assert converged and eigvalsh(hess)[0] > 0          # a true minimum
    g = 2 * (isl.c - u)
    i = np.where(g < d)[0][-1]
    z_peak = isl.y[i] + (d - g[i]) / (g[i + 1] - g[i]) * (isl.y[i + 1] - isl.y[i])
    phi_all = np.concatenate([[-W], phi])
    z_energy = -np.sum(0.5 * (phi_all[1:] + phi_all[:-1]) * np.diff(yy)) / W
    rate = -np.sum(0.5 * (phi_all[1:] + phi_all[:-1]) * np.diff(window(yy)))
    return dict(z=z_peak, ze=z_energy, rate=rate, forces=S @ u)


# ---- inputs: rough typical values for silver ridges
E, nu = 83.0, 0.37
gamma_s, gamma_gb = 1.2, 0.4
R, rho, height, d = 50.0, 50.0, 30.0, 0.06
lattice, T_use = 0.409, 300.0
W = 2 * gamma_s - gamma_gb
Ep = E / (1 - nu**2)
mu = E / (2 * (1 + nu))
C_iso = isotropic(E, nu)
print(f"Young modulus {E:.0f} GPa, Poisson ratio {nu:.2f}, E' = {Ep:.2f} GPa")
print(f"surface energy {gamma_s} J/m2, boundary energy {gamma_gb} J/m2, W = {W:.2f} J/m2")
print(f"half period {R:.0f} nm, flank radius {rho:.0f} nm, island height {height:.0f} nm")
d_est = np.sqrt(W * lattice / np.sqrt(3) / C_iso[0, 0])
print(f"cohesive range used {d:.3f} nm; interplanar-stiffness estimate {d_est:.4f} nm")
print(f"cohesive strength W/(e d) = {W / (np.e * d):.2f} GPa")
work = quad(lambda g: cohesive(g, W, d)[1], 0, 60 * d)[0]
assert abs(work / W - 1) < 1e-7

# ---- elasticity against the closed-form contact of a half plane
flat = Island(100.0, 1e5, 100.0, C_iso, 3, base="roller")
mid, G, _ = flat.release_curve()
k = int(np.argmin(abs(mid - 6.0)))
pull = flat.contact_forces(k + 1).sum() + flat.contact_forces(k + 2).sum()
a = mid[k]
A = pull / np.pi + a**2 * Ep / (4 * flat.rho)
ratio = G[k] / (np.pi * A**2 / (a * Ep))
print(f"half-plane benchmark at a = {a:.3f} nm: G(FE)/G(closed form) = {ratio:.4f}")
assert abs(ratio - 1) < 0.04      # first-order tip error
del flat

# ---- three nested meshes
runs = {}
for m in (1, 2, 4):
    isl = Island(R, rho, height, C_iso, m)
    up = solve_cohesive(isl, W, d, "open")
    down = solve_cohesive(isl, W, d, "closed")
    runs[m] = dict(zs=isl.sharp_height(W), up=up, down=down,
                   tip=isl.tip_integral(up["forces"]))
    r = runs[m]
    print(f"mesh {H_COARSE / m:.1f} nm: sharp z0 = {r['zs']:.4f} nm; cohesive z from open "
          f"{up['z']:.4f}, from closed {down['z']:.4f} nm")
    print(f"   tip integral G = {r['tip']:.4f} J/m2, from potential {up['rate']:.4f} J/m2")
z1, z2, z4 = (runs[m]["zs"] for m in (1, 2, 4))
assert abs(z4 - z2) < 0.7 * abs(z2 - z1)
z0 = 2 * z4 - z2
print(f"sharp z0 extrapolated to zero mesh size = {z0:.4f} nm")
best = runs[4]["up"]
assert 4 < z0 < 10
assert abs(best["z"] - runs[4]["down"]["z"]) < 0.02
assert abs(best["z"] - runs[2]["up"]["z"]) < 0.1
assert abs(runs[4]["tip"] / best["rate"] - 1) < 0.02
assert abs(runs[4]["tip"] / W - 1) < 0.02
bare = isl.tip_integral(best["forces"], shape_term=False)
print(f"tip integral without the carried-displacement term = {bare:.4f} J/m2")

# ---- sharp tip: energy differences against the domain integral
mid, G, U = isl.release_curve()
k = int(np.argmin(abs(isl.y - z0)))
G_diff = 0.5 * (G[k - 1] + G[k])
G_dom = isl.tip_integral(isl.contact_forces(k + 1))
print(f"sharp tip at {isl.y[k]:.2f} nm: G by differences {G_diff:.4f}, by integral {G_dom:.4f} J/m2")
assert abs(G_dom / G_diff - 1) < 0.02

# ---- cohesive range tending to zero
wide = solve_cohesive(isl, W, 0.08, "open")
z_lim = best["z"] - (wide["z"] - best["z"]) * d**2 / (0.08**2 - d**2)
print(f"cohesive z at d = 0.080 nm: {wide['z']:.4f} nm; rough quadratic extrapolation to d -> 0: {z_lim:.4f} nm")
print(f"adhesion-weighted height at d = {d:.3f} nm: {best['ze']:.4f} nm")
assert abs(z_lim / z0 - 1) < 0.03

# ---- scaling law
power = np.polyfit(np.log(mid[(mid > 2) & (mid < 4)]), np.log(G[(mid > 2) & (mid < 4)]), 1)[0]
share = np.interp(z4, isl.y, U) / (W * z4)
kfac = z0 / (W * rho**2 / Ep)**(1 / 3)
print(f"exponent of G(z), 2 to 4 nm: {power:.3f}; elastic energy/(W z0) = {share:.4f}")
other = Island(70.0, 30.0, height, C_iso, 2).sharp_height(W)
pred = kfac * (W * 30.0**2 / Ep)**(1 / 3)
print(f"scaling prefactor k = {kfac:.4f}")
print(f"R = 70, rho = 30 nm: FE z0 = {other:.3f} nm, scaling law {pred:.3f} nm")
assert abs(power - 3) < 0.3 and abs(share - 0.25) < 0.04
assert abs(other / pred - 1) < 0.08

# ---- stress in the film
area = force = hot = wsum = gsum = tau_max = 0.0
for det, _, gu, sig, w in isl.fields(best["forces"]):
    tau = np.hypot((sig[:, 0, 0] - sig[:, 1, 1]) / 2, sig[:, 0, 1])
    area += det.sum()
    force += np.sum(det * sig[:, 0, 0])
    hot += det[tau > mu / 30].sum()
    tau_max = max(tau_max, tau.max())
    wsum += np.sum(det * w)
    gsum += np.sum(det * w * np.sum(gu**2, axis=(1, 2)))
print(f"film force per width = {force / R:.4f} N/m; mean film stress = {1e3 * force / area:.1f} MPa")

# ---- size of neglected effects
print("neglected effects:")
C11, C12, C44 = 124.0, 93.0, 46.0
wall100 = np.array([[C11, C12, 0], [C12, C11, 0], [0, 0, C44]])
wall110 = wall100.copy()
wall110[0, 0] = (C11 + C12) / 2 + C44
print(f" cubic constants C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
for name, C in (("(100)", wall100), ("(110)", wall110)):
    zc = Island(R, rho, height, C, 2).sharp_height(W)
    print(f" (001) film, {name} walls: z0 changes by {100 * (zc / z2 - 1):+.1f} %")
E_sub, nu_sub = 70.0, 0.17
zc = Island(R, rho, height, C_iso, 2, stiff_sub=isotropic(E_sub, nu_sub)).sharp_height(W)
print(f" substrate of {E_sub:.0f} GPa, ratio {nu_sub}: z0 changes by {100 * (zc / z2 - 1):+.1f} %")
print(f" largest shear stress, set by the cohesive range used, {tau_max:.2f} GPa; mu/(2 pi) = {mu / (2 * np.pi):.2f} GPa")
print(f" half-island area above mu/30 = {mu / 30:.2f} GPa: {hot:.1f} of {area:.0f} nm2")
print(f" energy-weighted rms displacement gradient = {np.sqrt(gsum / wsum):.4f}")
f_surf = 1.0
print(f" surface stress {f_surf:.1f} N/m over film force = {f_surf * R / force:.2f}")
kT = const.k * T_use
stiff_tip = np.interp(z4, mid, np.gradient(G, mid)) * 1e9          # J/m^3
rms = np.sqrt(kT / (stiff_tip * 10e-9)) * 1e9
print(f" thermal rms of z at {T_use:.0f} K, 10 nm of ridge: {rms:.4f} nm")
D0, Q = 1e11, 0.7                                                # nm^2/s, eV
Ds = D0 * np.exp(-Q * const.e / kT)
omega = lattice**3 / 4
Bm = Ds * gamma_s * 1e-18 / kT * omega**(4 / 3)                   # nm^4/s
print(f" surface diffusion: prefactor {D0 * 1e-14:.0e} cm2/s, activation {Q} eV, D = {Ds * 1e-14:.2e} cm2/s")
print(f" ripple decay time at inverse wavenumber 1 nm: {1 / Bm:.2e} s; at inverse wavenumber z0: {z0**4 / Bm:.2e} s")
print("done: every assertion held")
```

Output:

```
Young modulus 83 GPa, Poisson ratio 0.37, E' = 96.16 GPa
surface energy 1.2 J/m2, boundary energy 0.4 J/m2, W = 2.00 J/m2
half period 50 nm, flank radius 50 nm, island height 30 nm
cohesive range used 0.060 nm; interplanar-stiffness estimate 0.0567 nm
cohesive strength W/(e d) = 12.26 GPa
half-plane benchmark at a = 5.933 nm: G(FE)/G(closed form) = 1.0134
mesh 0.4 nm: sharp z0 = 5.2867 nm; cohesive z from open 5.2406, from closed 5.5706 nm
   tip integral G = 1.8955 J/m2, from potential 1.9997 J/m2
mesh 0.2 nm: sharp z0 = 5.3435 nm; cohesive z from open 5.3261, from closed 5.3261 nm
   tip integral G = 2.0094 J/m2, from potential 1.9996 J/m2
mesh 0.1 nm: sharp z0 = 5.3701 nm; cohesive z from open 5.3300, from closed 5.3300 nm
   tip integral G = 1.9997 J/m2, from potential 1.9996 J/m2
sharp z0 extrapolated to zero mesh size = 5.3967 nm
tip integral without the carried-displacement term = -0.1500 J/m2
sharp tip at 5.40 nm: G by differences 2.0339, by integral 2.0333 J/m2
cohesive z at d = 0.080 nm: 5.3041 nm; rough quadratic extrapolation to d -> 0: 5.3633 nm
adhesion-weighted height at d = 0.060 nm: 5.4297 nm
exponent of G(z), 2 to 4 nm: 2.973; elastic energy/(W z0) = 0.2513
scaling prefactor k = 1.4459
R = 70, rho = 30 nm: FE z0 = 3.792 nm, scaling law 3.839 nm
film force per width = 3.5341 N/m; mean film stress = 125.3 MPa
neglected effects:
 cubic constants C11, C12, C44 = 124, 93, 46 GPa
 (001) film, (100) walls: z0 changes by +4.2 %
 (001) film, (110) walls: z0 changes by -3.5 %
 substrate of 70 GPa, ratio 0.17: z0 changes by +4.2 %
 largest shear stress, set by the cohesive range used, 3.49 GPa; mu/(2 pi) = 4.82 GPa
 half-island area above mu/30 = 1.01 GPa: 11.8 of 1410 nm2
 energy-weighted rms displacement gradient = 0.0507
 surface stress 1.0 N/m over film force = 0.28
 thermal rms of z at 300 K, 10 nm of ridge: 0.0193 nm
 surface diffusion: prefactor 1e-03 cm2/s, activation 0.7 eV, D = 1.74e-15 cm2/s
 ripple decay time at inverse wavenumber 1 nm: 4.50e+00 s; at inverse wavenumber z0: 3.82e+03 s
done: every assertion held
```
